# Why WSe2 has two bright negative trions and MoSe2 one: test program

```python
"""Bright negative trions of monolayer WSe2 and MoSe2.
Result under test: with the hole at K (missing valence spin up), WSe2 has two
bright trions whose spectator is in the lower conduction band, MoSe2 has one.
The WSe2 pair, S={K up,K down} and T={K up,K' up}, is split by
    E_T - E_S = g_eh*P_eh - g_ee*P_ee .
P_eh: contact density of lower-band electron and hole; P_ee: of both electrons.
g_eh, g_ee: short-range intervalley exchange strengths (energy times area).
Energies are in eV, lengths in nm, masses in free-electron masses.
"""
import numpy as np
from math import factorial
from functools import reduce
from itertools import combinations, permutations
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import lpmv, struve, y0

HB = sc.hbar**2 / sc.m_e / sc.e * 1e18          # hbar^2/m0, eV nm^2
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9    # e^2/(4 pi eps0), eV nm
KB = sc.k / sc.e

# Rough round parameters of the example
m_up, m_low, m_hole, m_mo = 0.3, 0.4, 0.4, 0.6
kappa, r0, lattice = 4.5, 4.5, 0.33
F2, F4, W00 = 5.0, 3.0, 2.0
w_c, w_v = 0.85, 0.80
temperature, density_cm2 = 10.0, 5e11
split_w, split_mo = 0.03, 0.02
kernel_width = 0.15
velocity, gap = 0.4, 1.9                      # eV nm and eV

# ---------- local Coulomb integrals by quadrature on the sphere ----------
x, wx = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
weight = wx[:, None] * 2 * np.pi / 24


def harmonic_y(k, q):
    n = np.sqrt((2*k+1) / (4*np.pi) * factorial(k-abs(q)) / factorial(k+abs(q)))
    return n * lpmv(abs(q), k, x)[:, None] * np.exp(1j * q * phi)


F0 = W00 - 4/49 * F2 - 36/441 * F4
orbitals = [harmonic_y(2, m) for m in (0, 2, -2)]
local = np.zeros((3, 3, 3, 3), complex)
for k, slater in ((0, F0), (2, F2), (4, F4)):
    for q in range(-k, k + 1):
        y = harmonic_y(k, q)
        a = np.array([[np.sum(weight * f.conj() * y * g) for g in orbitals]
                      for f in orbitals])
        b = np.array([[np.sum(weight * f.conj() * y.conj() * g) for g in orbitals]
                      for f in orbitals])
        local += slater * 4*np.pi/(2*k+1) * np.einsum('ac,bd->abcd', a, b)
K02 = 4/49 * F2 + 15/441 * F4
U02 = local[0, 1, 0, 1].real
assert abs(local[0, 1, 1, 0] - K02) < 1e-10
assert abs(local[0, 0, 0, 0] - W00) < 1e-10

# ---------- determinant energies on a three-cell cluster ----------
same_site = np.zeros((3, 3, 3, 3))
for j in range(3):
    same_site[j, j, j, j] = 1
two_body = np.einsum('abcd,mnpq,xz,yw->amxbnycpzdqw', same_site, local,
                     np.eye(2), np.eye(2)).reshape(324, 324)


def bloch(valley, orbital, spin):
    phase = np.exp(2j * np.pi * valley * np.arange(3) / 3) / np.sqrt(3)
    return np.kron(np.kron(phase, orbital), [spin == 1, spin == -1])


def antisymmetric(states):
    n = len(states)
    total = 0
    for p in permutations(range(n)):
        sign = np.linalg.det(np.eye(n)[list(p)])
        total = total + sign * reduce(np.multiply.outer, [states[i] for i in p])
    return total / np.sqrt(factorial(n))


def coulomb(bra, ket):
    n = len(bra)
    if n < 2:
        return 0.0
    left = antisymmetric(bra).reshape(324, -1)
    right = antisymmetric(ket).reshape(324, -1)
    return n * (n-1) / 2 * np.vdot(left, two_body @ right)


d0, dp, dm = np.eye(3)
v_k, v_kp = bloch(1, dp, 1), bloch(-1, dm, -1)
electrons = [(1, 1), (1, -1), (-1, 1), (-1, -1)]   # (valley, spin)
cond = {s: bloch(s[0], d0, s[1]) for s in electrons}


def energy(states):
    return np.real(coulomb(states, states))


filled = energy([v_k, v_kp])
pair_energy = {}
for pair in combinations(electrons, 2):
    c1, c2 = cond[pair[0]], cond[pair[1]]
    value = (energy([v_kp, c1, c2]) - energy([v_k, v_kp, c1])
             - energy([v_k, v_kp, c2]) - energy([v_kp]) + 2 * filled)
    equal = pair[0][1] == pair[1][1]
    n_eh = sum(s[1] == 1 for s in pair)
    assert abs(3*value - (W00*(not equal) - 2*U02 + K02*n_eh)) < 1e-9
    pair_energy[pair] = 3 * value

trip = [v_kp, cond[(1, 1)], cond[(-1, 1)]]
sing = [v_k, cond[(-1, -1)], cond[(-1, 1)]]
coupling = abs(coulomb(trip, sing))
real_d = (dp + dm) / np.sqrt(2)
trip_real = [bloch(-1, real_d, -1)] + trip[1:]
sing_real = [bloch(1, real_d, 1)] + sing[1:]
coupling_real = abs(coulomb(trip_real, sing_real))
assert coupling < 1e-10 and coupling_real > 0.01


def active_trions(aligned_is_lower):
    result = []
    for pair in combinations(electrons, 2):
        if (1, 1) in pair:
            other = pair[1] if pair[0] == (1, 1) else pair[0]
            aligned = other[0] * other[1] == 1
            if aligned == aligned_is_lower:
                result.append(pair)
    return result


lines_w, lines_mo = active_trions(False), active_trions(True)
assert len(lines_w) == 2 and len(lines_mo) == 1
assert abs(pair_energy[lines_w[0]] - pair_energy[lines_w[1]]) > 0.01

# ---------- screened interaction and exciton ----------
step = 0.2
q_nodes = np.exp(np.arange(np.log(1e-6), np.log(200), step))
q_weights = step * q_nodes / (kappa + r0 * q_nodes)


def smear(s2, order=0):
    total = np.zeros_like(s2)
    for q, w in zip(q_nodes, q_weights):
        total += w * (q*q/2 if order else 1) * np.exp(-q*q*s2/2)
    return E2 * total


def potential(r):
    z = kappa * r / r0
    return np.pi * E2 / (2*r0) * (struve(0, z) - y0(z))


def lowest(h, s):
    d = 1 / np.sqrt(np.diag(s))
    e, u = eigh(s * d[:, None] * d)
    good = e > 1e-9
    t = d[:, None] * u[:, good] / np.sqrt(e[good])
    hp = t.T @ h @ t
    val, vec = eigh((hp + hp.T)/2, subset_by_index=[0, 0])
    return val[0], t @ vec[:, 0]


def exciton(me, mh):
    a = 1 / np.geomspace(0.1, 15, 14)**2
    c = a[:, None] + a
    s = 2*np.pi / c
    h = s * (HB*(1/me+1/mh)*a[:, None]*a/c - smear(1/c))
    e, v = lowest(h, s)
    return e, np.sum(v)**2


ex_bright, phi2 = exciton(m_up, m_hole)
ex_dark, _ = exciton(m_low, m_hole)
ex_mo, _ = exciton(m_mo, m_mo)
h_grid = 0.01
r = (np.arange(3000) + 0.5) * h_grid
kin = HB * (1/m_up + 1/m_hole) / 2 / h_grid**2
edge = np.arange(1, 3000) * h_grid
e_grid, u_grid = eigh_tridiagonal(2*kin - potential(r),
                                  -kin*edge/np.sqrt(r[:-1]*r[1:]),
                                  select='i', select_range=(0, 0))
phi2_grid = u_grid[0, 0]**2 / (2*np.pi*r[0]*h_grid)
assert abs(e_grid[0] - ex_bright) < 3e-4      # grid discretization
assert abs(phi2_grid/phi2 - 1) < 0.02

# ---------- three-body problem in correlated Gaussians ----------


def exponents(widths, correlations):
    p, q, c = np.meshgrid(1/widths**2, 1/widths**2,
                          np.r_[0, 1/correlations**2], indexing='ij')
    p, q, c = p.ravel(), q.ravel(), c.ravel()
    return np.array([[p+c, -c], [-c, q+c]]).transpose(2, 0, 1).copy()


class Basis:
    """Gaussians in electron-hole vectors; optional linear factor for L=1."""

    def __init__(self, a, u=None):
        self.a, self.u = a, u
        c = a[:, None] + a[None]
        self.ci = np.linalg.inv(c)
        self.s0 = (2*np.pi)**2 / np.linalg.det(c)
        self.s = self.s0
        if u is not None:
            self.uc = np.einsum('ia,ijab->ijb', u, self.ci)
            self.vc = np.einsum('ijab,jb->ija', self.ci, u)
            self.ucv = np.einsum('ija,ja->ij', self.uc, u)
            self.s = self.s0 * self.ucv

    def kinetic(self, lam):
        a, u = self.a, self.u
        m = np.einsum('iac,jcd->ijad', a @ lam, a)
        t = np.einsum('ijad,ijda->ij', m, self.ci)
        if u is None:
            return self.s0 * t
        uca = np.einsum('ijb,ibc->ijc', self.uc, a)
        ucb = np.einsum('ijb,jbc->ijc', self.uc, a)
        avc = np.einsum('iab,ijb->ija', a, self.vc)
        bvc = np.einsum('jab,ijb->ija', a, self.vc)
        ul = u @ lam
        return self.s0 / 2 * (ul @ u.T - np.einsum('ia,ija->ij', ul, bvc)
                              - np.einsum('ija,ja->ij', uca, ul)
                              + 2*self.ucv*t + np.sum((uca @ lam)*bvc, axis=2)
                              + np.sum((ucb @ lam)*avc, axis=2))

    def variance(self, w):
        return np.einsum('a,ijab,b->ij', w, self.ci, w)

    def interaction(self, w):
        s2 = self.variance(w)
        if self.u is None:
            return self.s0 * smear(s2)
        return self.s0 * (self.ucv*smear(s2)
                          - (self.uc @ w)*(self.vc @ w)*smear(s2, 1))

    def spring(self, k):
        t = np.einsum('ab,ijba->ij', k, self.ci)
        if self.u is None:
            return self.s0 * t
        return self.s0*(self.ucv*t + np.sum((self.uc @ k)*self.vc, axis=2))

    def contact(self, w, width=0.0):
        return self.s0 / (2*np.pi*(self.variance(w) + width**2))

    def coulomb(self):
        return (self.interaction(W12) - self.interaction(W1)
                - self.interaction(W2))


def inverse_mass(m1, m2, mh):
    return HB * np.array([[1/m1+1/mh, 1/mh], [1/mh, 1/m2+1/mh]])


W1, W2, W12 = np.array([1., 0.]), np.array([0., 1.]), np.array([1., -1.])
lam_w = inverse_mass(m_up, m_low, m_hole)
lam_mo = inverse_mass(m_mo, m_mo, m_mo)
basis = Basis(exponents(np.geomspace(0.2, 12, 9), np.geomspace(0.5, 12, 5)))
v_main = basis.coulomb()
h_w = basis.kinetic(lam_w) + v_main
e_trion, c = lowest(h_w, basis.s)
contact_1, contact_2, contact_12 = [basis.contact(w) for w in (W1, W2, W12)]
p_up, p_eh, p_ee = [c @ d @ c for d in (contact_1, contact_2, contact_12)]
e_mo, _ = lowest(basis.kinetic(lam_mo) + v_main, basis.s)

check = Basis(exponents(np.geomspace(0.25, 10, 8), np.geomspace(0.6, 10, 4)))
e_check, cc = lowest(check.kinetic(lam_w) + check.coulomb(), check.s)
assert abs(e_check - e_trion) < 2e-4
assert abs(cc @ check.contact(W2) @ cc / p_eh - 1) < 0.02
assert abs(cc @ check.contact(W12) @ cc / p_ee - 1) < 0.05
assert e_trion < min(ex_bright, ex_dark) and e_mo < ex_mo

stiffness = 0.02                              # eV/nm^2, between all three pairs
spring = stiffness * np.array([[2., -1.], [-1., 2.]])
e_spring, _ = lowest(basis.kinetic(lam_w) + basis.spring(spring), basis.s)
exact = np.sum(np.sqrt(np.linalg.eigvals(lam_w @ spring).real))
assert abs(e_spring/exact - 1) < 1e-3

# Two electrons in one spin-valley state: antisymmetric L=1 envelope
exact_odd = (np.sum(np.sqrt(np.linalg.eigvals(lam_mo @ spring).real))
             + np.sqrt(3*stiffness*HB/m_mo))
# The exact harmonic wave function tests the matrix elements without basis error
a_exact = spring * np.sqrt(m_mo/(3*stiffness*HB))
single = Basis(a_exact[None], W12[None])
e_single = (single.kinetic(lam_mo) + single.spring(spring))[0, 0]/single.s[0, 0]
assert abs(e_single/exact_odd - 1) < 1e-10

a_p = exponents(np.geomspace(0.4, 15, 8), np.geomspace(0.8, 8, 4))
n_p = len(a_p)
odd = Basis(np.concatenate([a_p, a_p[:, ::-1, ::-1]]),
            np.concatenate([np.tile(W1, (n_p, 1)), np.tile(W2, (n_p, 1))]))
project = np.vstack([np.eye(n_p), -np.eye(n_p)])


def odd_level(h):
    return lowest(project.T @ h @ project, project.T @ odd.s @ project)[0]


e_odd_spring = odd_level(odd.kinetic(lam_mo) + odd.spring(spring))
assert abs(e_odd_spring/exact_odd - 1) < 5e-3  # finite Gaussian basis
e_odd = odd_level(odd.kinetic(lam_mo) + odd.coulomb())
assert e_odd > ex_mo

# ---------- exchange strengths and splitting ----------


def intersite(length):
    n1, n2 = np.meshgrid(np.arange(-45, 46), np.arange(-45, 46))
    keep = (n1 != 0) | (n2 != 0)
    n1, n2 = n1[keep], n2[keep]
    dist = lattice * np.sqrt(n1**2 + n2**2 - n1*n2)
    return np.sum(potential(dist) * np.cos(2*np.pi*(n1+n2)/3)
                  * np.exp(-(dist/(length*lattice))**2))


area = np.sqrt(3)/2 * lattice**2
outer = intersite(10)
assert abs(outer - intersite(7)) < 0.01
g_eh = area * w_c * w_v * K02
g_ee = area * w_c**2 * (W00 + outer)
shift_eh, shift_ee = g_eh*p_eh, g_ee*p_ee
splitting = shift_eh - shift_ee
assert splitting > 0 and p_ee < p_eh


def exchange_split(scale, width):
    k1, k2, k12 = [basis.contact(w, width) for w in (W1, W2, W12)]
    h_s = h_w + scale*g_eh*k1
    h_t = h_s + scale*(g_eh*k2 - g_ee*k12)
    return lowest(h_t, basis.s)[0] - lowest(h_s, basis.s)[0]


assert abs(exchange_split(0.01, 0)/0.01/splitting - 1) < 0.03
full_split = exchange_split(1, kernel_width)
assert full_split > 0 and abs(full_split/splitting - 1) < 0.5


def split_for(w_local):
    return shift_eh - area*w_c**2*(w_local+outer)*p_ee


needed = (0.006 + shift_ee) / (area*w_c*w_v*p_eh)

# ---------- occupation and long-range exchange ----------
kt = KB * temperature
n_res = density_cm2 * 1e-14


def upper_fraction(delta, m_lower, m_upper):
    def parts(mu):
        return np.array([m*kt/(np.pi*HB)*np.logaddexp(0, (mu-e)/kt)
                         for m, e in ((m_lower, 0), (m_upper, delta))])
    mu = brentq(lambda z: parts(z).sum()-n_res, -0.1, 0.2)
    return parts(mu)[1]/n_res


frac_w = upper_fraction(split_w, m_low, m_up)
frac_mo = upper_fraction(split_mo, m_mo, m_mo)
fermi = np.pi*HB*n_res/m_low
slope = 2*np.pi*E2*(velocity/gap)**2*phi2/kappa
m_x, m_total = m_up+m_hole, m_up+m_hole+m_low
p_thermal = np.sqrt(2*m_total*kt/HB)
dq = 0.2
qx, qy = [z.ravel() for z in np.meshgrid(dq*np.arange(-8, 9), dq*np.arange(-8, 9))]


def long_range_split(momentum):
    reduced = m_x*m_low/m_total
    px = qx + momentum*m_x/m_total
    size = np.hypot(px, qy)
    distance2 = (qx[:, None]-qx)**2 + (qy[:, None]-qy)**2
    depth, width = 0.06, 1.5
    h = -depth*width**2*dq**2/(2*np.pi)*np.exp(-width**2*distance2/2)
    h = h + np.diag(HB*(qx**2+qy**2)/(2*reduced) + slope*size)
    flip = np.diag(slope*(px-1j*qy)**2/np.maximum(size, 1e-12))
    levels = eigh(np.block([[h, flip], [flip.conj().T, h]]),
                  eigvals_only=True, subset_by_index=[0, 1])
    return levels[1]-levels[0]


rest_split, moving_split = long_range_split(0), long_range_split(p_thermal)
assert rest_split < 1e-9 and moving_split > 1e-6

# ---------- output ----------
print(f"Masses upper, lower, hole (W): {m_up}, {m_low}, {m_hole} m0")
print(f"Mass of each carrier (Mo): {m_mo} m0")
print(f"kappa = {kappa}; r0 = {r0} nm; lattice = {lattice} nm")
print(f"F2, F4, W00 = {F2}, {F4}, {W00} eV")
print(f"Metal weights w_c, w_v = {w_c}, {w_v}")
print(f"Temperature = {temperature} K; density = {density_cm2:.1e} cm^-2")
print(f"Band splittings W, Mo = {split_w}, {split_mo} eV")
print(f"Active bright trions: W = {len(lines_w)}, Mo = {len(lines_mo)}")
for pair, value in pair_energy.items():
    name = ", ".join(("K" if s[0] == 1 else "K'")
                     + (" up" if s[1] == 1 else " down") for s in pair)
    print(f"Local energy x 3 cells, {{{name}}} = {value:.4f} eV")
print(f"Local T-S' coupling, chiral orbitals = {coupling:.1e} eV")
print(f"Same coupling, real-orbital control = {coupling_real:.4f} eV")
print(f"Bright exciton binding (W) = {-ex_bright:.4f} eV")
print(f"Same on radial grid = {-e_grid[0]:.4f} eV")
print(f"Dark exciton Coulomb binding (W) = {-ex_dark:.4f} eV")
print(f"Exciton contact density = {phi2:.4f} nm^-2")
print(f"Trion total energy, kinetic plus Coulomb (W) = {e_trion:.4f} eV")
print(f"Trion below bright exciton, no exchange = {ex_bright-e_trion:.4f} eV")
print(f"Trion below lowest threshold = {min(ex_bright, ex_dark)-e_trion:.4f} eV")
print(f"Mo singlet trion binding = {ex_mo-e_mo:.4f} eV")
print(f"Mo L=1 same-state pair, unbound: kinetic energy above exciton set by basis width = {e_odd-ex_mo:.4f} eV")
print(f"Contact density upper electron-hole = {p_up:.5f} nm^-2")
print(f"P_eh, lower electron-hole = {p_eh:.5f} nm^-2")
print(f"P_ee, electron-electron = {p_ee:.5f} nm^-2")
print(f"P_ee/P_eh = {p_ee/p_eh:.4f}")
print(f"Cell area = {area:.5f} nm^2")
print(f"Local exchange K02 = {K02:.4f} eV")
print(f"Intersite part of electron exchange = {outer:.4f} eV")
print(f"g_eh, g_ee = {g_eh:.5f}, {g_ee:.5f} eV nm^2")
print(f"Electron-hole exchange raises T by {shift_eh:.5f} eV")
print(f"Electron-electron exchange lowers T by {shift_ee:.5f} eV")
print(f"E_T-E_S, first order = {splitting:.5f} eV = {1000*splitting:.2f} meV")
print(f"Finite exchange range = {kernel_width} nm")
print(f"E_T-E_S, finite range, all orders = {full_split:.5f} eV")
print(f"Splitting for W00 = 1 eV: {split_for(1):.5f} eV")
print(f"Splitting for W00 = 3 eV: {split_for(3):.5f} eV")
print(f"K02 needed for 0.006 eV splitting = {needed:.4f} eV")
print(f"Upper-band electron fraction, W = {frac_w:.2e}")
print(f"Upper-band electron fraction, Mo = {frac_mo:.2e}")
print(f"Fermi energy (W) = {fermi:.5f} eV; kT = {kt:.5f} eV")
print(f"Interband velocity = {velocity} eV nm; gap = {gap} eV")
print(f"Long-range exchange slope = {slope:.5f} eV nm")
print(f"Thermal trion momentum = {p_thermal:.4f} nm^-1")
print(f"Long-range splitting at rest = {rest_split:.1e} eV")
print(f"Long-range splitting at thermal momentum, coarse grid (more than twice the converged value) = {moving_split:.5f} eV")
print("all good")
```

Printed output:

```
Masses upper, lower, hole (W): 0.3, 0.4, 0.4 m0
Mass of each carrier (Mo): 0.6 m0
kappa = 4.5; r0 = 4.5 nm; lattice = 0.33 nm
F2, F4, W00 = 5.0, 3.0, 2.0 eV
Metal weights w_c, w_v = 0.85, 0.8
Temperature = 10.0 K; density = 5.0e+11 cm^-2
Band splittings W, Mo = 0.03, 0.02 eV
Active bright trions: W = 2, Mo = 1
Local energy x 3 cells, {K up, K down} = 0.5510 eV
Local energy x 3 cells, {K up, K' up} = -0.9388 eV
Local energy x 3 cells, {K up, K' down} = 0.5510 eV
Local energy x 3 cells, {K down, K' up} = 0.5510 eV
Local energy x 3 cells, {K down, K' down} = -1.9592 eV
Local energy x 3 cells, {K' up, K' down} = 0.5510 eV
Local T-S' coupling, chiral orbitals = 4.4e-17 eV
Same coupling, real-orbital control = 0.1701 eV
Bright exciton binding (W) = 0.1493 eV
Same on radial grid = 0.1493 eV
Dark exciton Coulomb binding (W) = 0.1614 eV
Exciton contact density = 0.1647 nm^-2
Trion total energy, kinetic plus Coulomb (W) = -0.1695 eV
Trion below bright exciton, no exchange = 0.0202 eV
Trion below lowest threshold = 0.0080 eV
Mo singlet trion binding = 0.0160 eV
Mo L=1 same-state pair, unbound: kinetic energy above exciton set by basis width = 0.0008 eV
Contact density upper electron-hole = 0.07241 nm^-2
P_eh, lower electron-hole = 0.13998 nm^-2
P_ee, electron-electron = 0.00841 nm^-2
P_ee/P_eh = 0.0601
Cell area = 0.09431 nm^2
Local exchange K02 = 0.5102 eV
Intersite part of electron exchange = -0.6169 eV
g_eh, g_ee = 0.03272, 0.09424 eV nm^2
Electron-hole exchange raises T by 0.00458 eV
Electron-electron exchange lowers T by 0.00079 eV
E_T-E_S, first order = 0.00379 eV = 3.79 meV
Finite exchange range = 0.15 nm
E_T-E_S, finite range, all orders = 0.00336 eV
Splitting for W00 = 1 eV: 0.00436 eV
Splitting for W00 = 3 eV: 0.00321 eV
K02 needed for 0.006 eV splitting = 0.7566 eV
Upper-band electron fraction, W = 5.12e-15
Upper-band electron fraction, Mo = 3.28e-10
Fermi energy (W) = 0.00299 eV; kT = 0.00086 eV
Interband velocity = 0.4 eV nm; gap = 1.9 eV
Long-range exchange slope = 0.01468 eV nm
Thermal trion momentum = 0.1577 nm^-1
Long-range splitting at rest = 0.0e+00 eV
Long-range splitting at thermal momentum, coarse grid (more than twice the converged value) = 0.00160 eV
all good
```
